\section*{Frequency limits of a silica network with central Si-O forces, part 2}

Silica is modelled as a connected, periodically repeated network of regular corner-sharing SiO$_4$ tetrahedra, with $N$ silicon atoms of mass $M$ and $2N$ oxygen atoms of mass $m$ per period. Each of the $4N$ Si--O bonds is a spring of force constant $\alpha$ at its natural length $d$; there are no other forces. All Si--O--Si angles equal $\theta$, with $90^\circ<\theta<180^\circ$. The problem is how far these data fix the vibrational spectrum. Classical harmonic motion suffices for the frequencies, and the algebra is in atomic units.

The unit vector $\mathbf r_b$ points from silicon to oxygen along bond $b$; the four at a silicon atom add to zero. Displacements $\mathbf u$ give the stretch $s_b=\mathbf r_b\cdot(\mathbf u_{\rm O}-\mathbf u_{\rm Si})$, and
\begin{equation}
m\,\ddot{\mathbf u}_{\rm O}=-\alpha\sum_{b\,\text{at O}}\mathbf r_b s_b,
\qquad
M\,\ddot{\mathbf u}_{\rm Si}=+\alpha\sum_{b\,\text{at Si}}\mathbf r_b s_b .
\label{eq:newton}
\end{equation}
Hence $\ddot{\mathbf s}=-\alpha G\mathbf s$, with
\begin{equation}
G=a(1+cS)+b_0(1-\Pi),
\label{eq:GSP}
\end{equation}
$a=1/m$, $b_0=4/(3M)$ and $c=\cos\theta<0$. Here $S$ exchanges the two stretches at each oxygen atom, and $\Pi$ averages the four at each silicon atom. Of the $9N$ modes, $4N$ have non-zero frequency; the other $5N$ are zero modes.

The adjacency matrix element $A_{ij}$ counts the oxygen bridges between silicon atoms $i$ and $j$. An eigenvector $\mathbf f$ of $A/4$ with eigenvalue $x$, $-1\le x\le1$, defines a pattern with stretch $f_i/2$ on each bond at $i$. For $|x|<1$, this pattern and its image under $S$ span a plane, where $S$ has diagonal elements $x$ and $-x$, and
\begin{equation}
\frac{\omega_\pm^2(x)}{\alpha}=a+\frac{b_0}{2}\pm R(x),
\label{eq:bands}
\end{equation}
with $R(x)=\sqrt{\frac{b_0^2}{4}+a^2c^2-ab_0c\,x}$. For $x=\pm1$ there is a single vector, with $S=\pm1$ and $\Pi=1$. All remaining vectors have $\Pi=0$ and can be chosen with $S=\pm1$. The four limits are
\begin{align}
\omega_1^2&=\frac{\alpha}{m}(1+\cos\theta), &
\omega_2^2&=\frac{\alpha}{m}(1-\cos\theta),\label{eq:w12}\\
\omega_3^2&=\omega_1^2+\frac{4\alpha}{3M}, &
\omega_4^2&=\omega_2^2+\frac{4\alpha}{3M}.\label{eq:w34}
\end{align}
For $\Pi=1$, $S=+1$ gives $\omega_1$ and $S=-1$ gives $\omega_2$; for $\Pi=0$ they give $\omega_3$ and $\omega_4$. As shown in (d), every non-zero frequency lies in one of
\begin{equation}
[\,\omega_1,\ \min(\omega_2,\omega_3)\,],\qquad
[\,\max(\omega_2,\omega_3),\ \omega_4\,].
\label{eq:intervals}
\end{equation}
They touch at the crossing angle $\theta_{\rm c}$:
\begin{equation}
\cos\theta_{\rm c}=-\frac{2m}{3M}.
\label{eq:cross}
\end{equation}

\subsection*{(e) Limits that are reached and limits that are bounds}

\textit{Find how many modes lie at each of the four frequencies.}

\paragraph{Solution.} Let $n_+$ and $n_-$ be the numbers of eigenvectors of $A/4$ with $x=1$ and $x=-1$. The other $N-n_+-n_-$ eigenvectors give one plane each. The planes and the single vectors together have dimension
\begin{equation}
2(N-n_+-n_-)+n_++n_-=2N-n_+-n_- .
\end{equation}
Of the $4N$ dimensions, $2N+n_++n_-$ remain. They have $\Pi=0$ and belong to $\omega_3$ when $S=+1$ and to $\omega_4$ when $S=-1$.

The trace of $S$ separates the two. It is zero over all bonds, because no bond is exchanged with itself. In each plane it is $x-x=0$, and on the single vectors it adds up to $n_+-n_-$. On the remaining set it must therefore be $n_--n_+$. A set of dimension $2N+n_++n_-$ with this trace contains
\begin{equation}
N+n_-\ \text{modes at }\omega_3,\qquad N+n_+\ \text{modes at }\omega_4 .
\end{equation}
Both frequencies are thus reached in every network of this model, as sharp levels that each hold at least one ninth of all modes.

At $x=1$ each $f_i$ equals the average over its four neighbours. Where $f_i$ is largest, the neighbours must be equally large, and the argument spreads through the connected network. All $f_i$ are then equal, so $n_+=1$, and one mode has the frequency $\omega_1$.

At $x=-1$ each $f_i$ is minus the average over its neighbours. Where $|f_i|$ is largest, all four neighbours must equal $-f_i$, and the sign alternates from atom to atom throughout. This is possible if the silicon atoms can be given two colours such that linked atoms differ. Then $n_-=1$. A ring with an odd number of silicon atoms forbids it, and then $n_-=0$. Closed paths that cross the periodic boundary count as rings here. Away from the crossing angle, $\omega_2$ is therefore a mode of a two-colourable network and a mere bound for a finite periodic network with odd rings.

\subsection*{(f) The motion of the atoms}

\textit{Describe the modes at the four limits, and examine the limiting cases of the formulas.}

\paragraph{Solution.} In a mode of frequency $\omega$ the accelerations are $-\omega^2\mathbf u$. Newton's equations then give the displacements in terms of the stretches:
\begin{equation}
\mathbf u_{\rm O}=\frac{\alpha}{m\omega^2}\sum_{b\,\text{at O}}\mathbf r_bs_b,\qquad
\mathbf u_{\rm Si}=-\frac{\alpha}{M\omega^2}\sum_{b\,\text{at Si}}\mathbf r_bs_b .
\end{equation}
For $S=+1$ the two stretches at an oxygen atom are equal, and $\mathbf u_{\rm O}$ is parallel to $\mathbf r_1+\mathbf r_2$, the bisector of the bridging angle. For $S=-1$ it is parallel to $\mathbf r_1-\mathbf r_2$, the line that joins the two silicon atoms. For $\Pi=1$ the silicon atoms are at rest, because the four vectors $\mathbf r_b$ add to zero. Thus $\omega_1$ and $\omega_3$ are bisector motions of oxygen, and $\omega_2$ and $\omega_4$ are motions along the Si--Si line. Silicon takes part at $\omega_3$ and $\omega_4$.

The kinetic energy of silicon is proportional to $M\sum|\mathbf u_{\rm Si}|^2$. By the last equation this is $\alpha^2/\omega^4$ times the silicon part $b_0|(1-\Pi)\mathbf s|^2$ of $\mathbf s\cdot G\mathbf s$, and the oxygen energy follows in the same way from the oxygen part. With $\Pi=0$, the silicon share is
\begin{equation}
\frac{b_0}{a(1+c)+b_0}\ \text{at }\omega_3,\qquad
\frac{b_0}{a(1-c)+b_0}\ \text{at }\omega_4 .
\label{eq:share}
\end{equation}

For $M\to\infty$ the silicon atoms are fixed, and $\omega_3\to\omega_1$ and $\omega_4\to\omega_2$. Each oxygen atom then vibrates on its own between two walls, with one frequency along the bisector and one along the Si--Si line. For $\theta\to180^\circ$ the frequency $\omega_1$ goes to zero, because an oxygen atom in a straight bridge can move sideways without stretching a bond to first order. The count of $5N$ zero modes then no longer holds. For $\theta\to90^\circ$ the coupling through oxygen vanishes. The frequencies $\omega_1$ and $\omega_2$ merge, and so do $\omega_3$ and $\omega_4$.

\subsection*{(g) Numbers for silica}

\textit{Evaluate the limits for $\alpha=30$ eV/\AA$^2$, $\theta=145^\circ$, $m=16.00$ u and $M=28.09$ u. How do they depend on the angle, and what do odd rings change?}

\paragraph{Solution.} The ingredients are $\alpha/m=1.875$ and $4\alpha/(3M)=120/84.27=1.424$, both in eV/(\AA$^2$\,u), and $\cos\theta=-0.8192$. Hence, in the same unit,
\begin{align}
\omega_1^2&=1.875\times0.1808=0.339, & \omega_3^2&=0.339+1.424=1.763,\nonumber\\
\omega_2^2&=1.875\times1.8192=3.411, & \omega_4^2&=3.411+1.424=4.835.\nonumber
\end{align}
A squared frequency of 1 eV/(\AA$^2$\,u) corresponds to a quantum of $0.06465$ eV. Multiplying this by the square roots gives
\begin{center}
\begin{tabular}{lcccc}
 & $\omega_1$ & $\omega_3$ & $\omega_2$ & $\omega_4$\\
$\hbar\omega$ (eV) & 0.038 & 0.086 & 0.119 & 0.142\\
wavenumber (cm$^{-1}$) & 304 & 692 & 963 & 1147
\end{tabular}
\end{center}
The gap between $\omega_3$ and $\omega_2$ is 0.034 eV wide. The silicon share of the kinetic energy is $1.424/1.763=0.81$ at $\omega_3$ and $1.424/4.835=0.29$ at $\omega_4$. The crossing lies at $\cos\theta_{\rm c}=-32.00/84.27$, or $\theta_{\rm c}=112.3^\circ$, far below the angle chosen here.

With $\alpha$ held fixed, opening the angle from $130^\circ$ to $160^\circ$ lowers $\hbar\omega_1$ from 0.053 to 0.022 eV and $\hbar\omega_3$ from 0.094 to 0.080 eV. It raises $\hbar\omega_2$ from 0.113 to 0.123 eV and $\hbar\omega_4$ from 0.137 to 0.145 eV. A wider angle turns the bonds towards the Si--Si line, which stiffens motion along that line and softens motion along the bisector.

To see the effect of odd rings, 30 tetrahedra were joined at their corners into a disordered network. Their orientations were adjusted by least squares until each bridge had an angle of $145^\circ$. Positions were not constructed, since they do not enter $G$, so this is no spatial model of the glass. Numerical diagonalization of its adjacency matrix gives $-0.822$ as the smallest $x$. With $a|c|\alpha=1.536$ and $b_0\alpha=1.424$, the lowest mode of the upper band then has
\begin{align}
\alpha R&=\sqrt{0.712^2+1.536^2-0.822\times1.424\times1.536}=1.03,\nonumber\\
\omega_+^2&=1.875+0.712+1.03=3.62,\nonumber
\end{align}
or 0.123 eV. It stays 0.004 eV above the bound $\hbar\omega_2$. This margin belongs to the particular network. Other randomly linked networks of 30 to 300 tetrahedra have a smallest $x$ between about $-0.78$ and $-0.88$, and a margin of 0.003 to 0.004 eV.

\subsection*{(h) What the central-force model leaves out}

\textit{Estimate how angle bending, a spread of bridging angles and the electric field of polar modes move the limits, and compare with real silica.}

\paragraph{Solution.} The matrix $G$ is not enough for bending and the electric field. Both also depend on how the bonds are directed in space, and the field depends on the volume as well. A tilted cristobalite crystal supplies this information, with regular tetrahedra, $d=1.61$ \AA, one angle of $145^\circ$, and four silicon and eight oxygen atoms in the cell. Its network is two-colourable, so all four limits occur at zero wavevector.

For bending, an energy $\frac12kd^2(\delta\phi)^2$ was added for each bond angle $\phi$, with the rough values $k=2.0$ eV/\AA$^2$ for O--Si--O and $0.2$ eV/\AA$^2$ for Si--O--Si. The force constants were found by finite differences, and the 36 modes at zero wavevector by diagonalization. The top of the spectrum moves from 0.142 to 0.145 eV, and the lower edge of the upper group stays near 0.119 eV. The modes below the gap now extend to 0.098 eV instead of 0.086 eV, which narrows the gap to 0.022 eV. Within the space of the former zero modes, bending alone gives energies up to 0.057 eV. The unchanged $\omega_1$ pattern would have 0.042 eV. It lies among the bending modes, so $\omega_1$ ceases to be an edge of the spectrum.

For the spread, the angles of the disordered network were distributed evenly between $130^\circ$ and $160^\circ$, and its modes were computed again without bending. The upper group then runs from 0.122 to 0.145 eV and the lower one from 0.036 to 0.092 eV. With equal angles the ranges were 0.123 to 0.142 eV and 0.038 to 0.086 eV. These edges move by about 0.001 eV from one network to another. The proof in (d) no longer covers unequal angles, but the gap survives this spread in any network. The change of $\alpha G$ is an exchange at each oxygen atom weighted by $\alpha a\,\delta c$, and it shifts no eigenvalue by more than $1.875\times0.176=0.33$ eV/(\AA$^2$\,u). Twice this is less than the gap $3.411-1.763=1.648$ in $\omega^2$.

A polar mode of long wavelength with direction $\hat{\mathbf q}$ carries a polarization, and its longitudinal part $P$ produces the field $-4\pi P/\varepsilon_\infty$. For effective charges $Z_i$ and cell volume $\Omega$, this adds
\begin{equation}
\frac{4\pi}{\varepsilon_\infty\Omega}\,
\frac{Z_iZ_j\,\hat q_\mu\hat q_\nu}{\sqrt{m_im_j}}
\end{equation}
to the mass-weighted force constants between coordinate $\mu$ of atom $i$ and coordinate $\nu$ of atom $j$. With the rough values $Z_{\rm Si}=3.4$, $Z_{\rm O}=-1.7$ and $\varepsilon_\infty=2.1$, and a volume of 44.4 \AA$^3$ per SiO$_2$, the top mode rises from 0.142 eV to 0.154 or 0.155 eV, depending on the direction. This is a shift of about 9\,\%, the largest found here for the upper edge. The same term raises the top of the lower group from 0.086 eV to as much as 0.093 eV, depending on the direction, and so narrows the gap. Short-range electric forces are not treated separately.

In real silica glass the bond length is roughly 1.6 \AA\ and the bridging angle is spread around roughly $145^\circ$, so the geometry of the example is typical. The force constant is an assumed round value, not one derived for the glass. The glass has prominent vibrational bands at roughly 440, 800 and 1100 cm$^{-1}$. The model places $\omega_1$, $\omega_3$ and $\omega_4$ at 304, 692 and 1147 cm$^{-1}$. At these parameters the upper edge is close, and the two bisector frequencies are too low. The mismatch depends strongly on the angle: with the same $\alpha$ and $\theta=130^\circ$ the values of part (g) are 427, 755 and 1107 cm$^{-1}$. The comparison alone therefore does not decide whether the angle or the missing forces are responsible, and an angle fitted to the bands is an effective parameter. The model also has only one mode at $\omega_1$, so it does not explain why a band near that frequency is prominent. Bending forces act in the right direction for both, but with the constants used here they raise the $\omega_1$ pattern by only 11\,\%. Reading a bridging angle in an oxide film from the position of its highest band would require that $\alpha$ stays the same. One must also know whether the band belongs to transverse or longitudinal modes. The field above does not shift transverse modes, but its shift of the top longitudinal mode exceeds the 0.008 eV by which $\hbar\omega_4$ changes between $130^\circ$ and $160^\circ$.

\subsection*{(i) Bond motion and heat capacity at 300 K}

\textit{Relate the mean square bond stretch to the mode energies, and estimate what the stretching modes contribute to the heat capacity.}

\paragraph{Solution.} In a harmonic mode the mean potential energy is half the mean energy $\epsilon(\omega)=\frac12\hbar\omega\coth(\hbar\omega/2k_{\rm B}T)$. The potential energy of all bonds is $\frac{\alpha}{2}\,4N\langle s^2\rangle$, where $\langle s^2\rangle$ is averaged over the bonds, and it is shared by $4N$ modes. Therefore
\begin{equation}
\langle s^2\rangle=\frac{1}{\alpha}\,\overline{\epsilon(\omega)} ,
\end{equation}
with the bar denoting the average over the stretching modes. For the crystal of part (h), without bending or field and with 64 wavevectors, the root mean square stretch is 0.042 \AA\ at zero temperature and 0.043 \AA\ at 300 K. The mean square grows by 5\,\%, so in this model bond stretching at room temperature is mostly zero-point motion.

The same modes contribute $1.35\,k_{\rm B}$ per SiO$_2$ to the heat capacity at 300 K, a third of their classical value $4k_{\rm B}$. With the bending forces of (h) these modes stiffen, and the four highest per SiO$_2$ give $1.15\,k_{\rm B}$. The five zero modes per SiO$_2$ are not in this number. If bending gives them energies up to 0.057 eV, as estimated in (h), then $y=\hbar\omega/2k_{\rm B}T$ is at most $0.057/0.0517=1.10$. Each contributes $k_{\rm B}(y/\sinh y)^2$, which falls with rising $y$ and is at least $0.68\,k_{\rm B}$. Together they hold at least about $3.4\,k_{\rm B}$. By this estimate the larger part of the heat capacity at room temperature comes from the motions to which central forces assign no frequency.
